\section*{When spin-paired electrons leave a single-charge polarization quantum}

\section{Two endpoints of a switched capacitor}

A voltage pulse reverses the polarity of a ferroelectric film, and the charge that flows measures the change in polarization. A band calculation of the two end states gives each polarization only up to a set of discrete steps, so the step size must be known before the two results are subtracted.

In wurtzite AlN, reversal moves nitrogen through the aluminium planes. One of the two nitrogen atoms in the cell rises from height $0.88c$ to $1.12c$, where $c$ is the cell length along the polar axis. If the final structure is stored with all coordinates between 0 and $c$, that atom is listed at $0.12c$. The crystal is the same, but a different lattice image of the ion has been chosen. The question is what this does to the computed polarization.

\section{The belief and its sound part}

The belief is that, when every band holds a spin-up and a spin-down electron, formal polarization is ambiguous by two electron charges times a lattice vector, divided by the cell volume. It tempts because it is correct for the electrons.

Consider a neutral insulating crystal in zero macroscopic field, with doubly occupied, spin-degenerate bands and negligible spin-orbit coupling. Let $e>0$, let $\Omega$ be the cell volume, and let ion $i$ at $\mathbf r_i$ carry the integer core charge $Z_i e$. The core is the nucleus with its frozen, paired inner shells. If $\mathbf w_n$ are the Wannier centres of the occupied bands of one spin, then
\begin{equation}
\mathbf P=\frac{e}{\Omega}\left(\sum_i Z_i\mathbf r_i-2\sum_n\mathbf w_n\right).
\label{eq:P}
\end{equation}
The minus sign is the electron charge and the factor 2 counts the spins. Neutrality makes $\mathbf P$ independent of the origin.

Along the polar axis $\Omega=Ac$, where $A$ is the basal area of the cell. The centre sum is a Berry phase $\varphi$, averaged over the transverse wavevectors: $\sum_n w_{n,z}/c=\varphi/2\pi$. Hence
\begin{equation}
P_z=\frac{e}{A}\left(\sum_i Z_i\frac{z_i}{c}-2\,\frac{\varphi}{2\pi}\right).
\end{equation}
A change of phase convention for the Bloch states can add $2\pi m$ to $\varphi$, with $m$ an integer. It changes $P_z$ by $-2me/A$. Spin pairing therefore does give an electronic quantum of $2e/A$.

\section{What the ions add}

The ionic term has its own choice of images. Replace $\mathbf r_i$ by $\mathbf r_i+\mathbf R_i$ and let the centre sum change by $\mathbf S$, where $\mathbf R_i$ and $\mathbf S$ are lattice vectors. Subtracting the old polarization from the new one leaves
\begin{equation}
\Delta\mathbf P=\frac{e}{\Omega}\left(\sum_i Z_i\mathbf R_i-2\mathbf S\right).
\label{eq:shift}
\end{equation}
Because all coefficients are integers, the bracket is a lattice vector.

If every core charge is even, write $Z_i=2q_i$. Then
\begin{equation}
\Delta\mathbf P=\frac{2e}{\Omega}\left(\sum_i q_i\mathbf R_i-\mathbf S\right),
\end{equation}
and each shift is twice a lattice vector times $e/\Omega$. The belief holds.

If one core charge is odd, write $Z_j=2q+1$. Move only that ion, by $\mathbf R$, and choose $\mathbf S=q\mathbf R$:
\begin{equation}
\Delta\mathbf P=\frac{e}{\Omega}\left[(2q+1)\mathbf R-2q\mathbf R\right]
=\frac{e\mathbf R}{\Omega}.
\label{eq:single}
\end{equation}
No electron pair has been broken. The odd charge comes from the ion, and the pairs cancel all of it except one unit. The branch spacing is thus $ge\mathbf R/\Omega$, with $g=2$ if all $Z_i$ are even and $g=1$ otherwise.

Neutrality does not prevent this. With $N$ doubly occupied bands, $\sum_i Z_i=2N$. An even sum requires an even number of odd terms, but that number need not be zero. AlN has two Al cores of charge 3 and two N cores of charge 5 in its cell, and $2(3+5)=16$ electrons fill eight bands.

The parity does not depend on how many closed shells are frozen. Freezing $n$ electron pairs changes the atomic number $Z_{\rm at}$ to $Z_{\rm at}-2n$, which has the same parity. Aluminium (13) and nitrogen (7) are odd. Hafnium (72) and oxygen (8) are even, so undoped hafnia keeps the double quantum under the assumptions above. A neutral, paired cell that contains odd-$Z$ dopants has the single one, with $\mathbf R$ and $\Omega$ those of the doped supercell.

If the bands are spin-polarized, the two spins have separate centre sums. Their contribution to the shift is $-e(\mathbf S_\uparrow+\mathbf S_\downarrow)/\Omega$, and $g=1$ whatever the core charges. In a metal the occupied bands are not separated by a gap, and equation~\eqref{eq:P} does not apply.

\section{Symmetry requires the smaller step}

One could try to keep the double quantum by fixing one image of each ion by decree. The zincblende form of AlN shows the cost. Put Al at the origin and N at $\mathbf r_N=(a_0/4)(1,1,1)$, where $a_0$ is the cubic lattice constant. There are four occupied bands.

With hopping switched off, all four centres lie on N. As hopping is turned on with the gap open, crystal symmetry allows the centre sum only discrete values, while the sum must vary continuously. It therefore stays at $4\mathbf r_N$, and
\begin{equation}
\mathbf P=\frac{e}{\Omega}(5-8)\mathbf r_N=-\frac{3e}{\Omega}\mathbf r_N .
\end{equation}
A half-turn $C$ about the $z$ axis through Al maps the crystal onto itself. It reverses $x$ and $y$, so
\begin{equation}
C\mathbf r_N-\mathbf r_N=-\frac{a_0}{2}(1,1,0)=-\mathbf a_3,
\qquad
C\mathbf P-\mathbf P=\frac{3e}{\Omega}\mathbf a_3,
\end{equation}
where $\mathbf a_3$ is a primitive lattice vector. The rotated crystal is the original crystal, so both values must belong to one set. Three is odd: a set with steps of $2e$ contains one value and excludes the other.

The numerical Berry phases put the centre sum on another branch and give $-5\mathbf a_3$, again odd. For a control with the same bands but core charges 2 and 6, they give $-6\mathbf a_3$, which a double quantum allows.

\section{The odd charge can be transported}

The single step is more than bookkeeping. Carry one Al ion in every cell continuously to its next image along $c$, keeping the crystal insulating. The charge transported per cell is $Z_i-2m$, where $m$ is the integer number of cell lengths by which the one-spin centre sum advances. It has the parity of the core charge and cannot vanish for an odd core.

The value of $m$ can be derived in a tight-binding model with one $s$ and three $p$ orbitals per atom and hopping between unlike atoms only. The highest N level is $-12$ eV and the lowest Al level is $-8$ eV. Any state built from N orbitals alone has mean energy at most $-12$ eV. By the variational principle for successive eigenvalues, as many eigenvalues as there are N orbitals lie at or below that energy. The same argument applied to Al orbitals puts the remaining eigenvalues at or above $-8$ eV. The gap is at least 4 eV for any hopping strength and any ion positions.

Hopping can therefore be reduced to zero without changing $m$. In that limit all centres sit on N. When Al moves, they return to their starting places, and the charge carried is $+3e$. When one N ion moves, its four centres go with it, and the charge carried is $5e-8e=-3e$.

Berry phases followed along a path through the open hexagonal channel of wurtzite give $+3.000e$ and $-3.000e$, with a smallest gap of 4.09 eV. The even-core control gives $+2e$ and $-2e$. This process moves one ion in every cell at once and serves to count charge; it is not a model of diffusion.

A finite slab gives a check without Berry phases. The dipole added by one more cell of thickness, divided by $ec$, is $-2.263$ on a $3\times3$ transverse mesh; denser meshes give $-2.265$. Equation~\eqref{eq:P} with all centres on N gives $-6u=-2.28$ for $u=0.38$, where $uc$ is the height of N above Al. On the same transverse mesh, the slab value agrees with the Berry-phase value to $10^{-4}$ modulo 2. Building the slab from the next Al image changes the result by $+3.000$, so the image choice corresponds to a different surface termination. The slab has fixed potentials and filled N-derived states, and it does not predict which surface is stable.

\section{The number for AlN}

Take $a=0.311$ nm, $c=0.498$ nm and $u=0.38$. The basal area is
\begin{equation}
A=\frac{\sqrt3}{2}a^2=0.0838\ \mathrm{nm^2},
\qquad
\frac{e}{A}=191\ \mathrm{\mu C/cm^2}.
\end{equation}
The double quantum is 383 $\mu$C/cm$^2$.

Reversal takes $u$ from 0.38 to 0.62 through the planar structure at $u=0.5$. With centres on N, each of the two N atoms acts as a charge $-3e$ and rises by $0.24c$. The estimate is $-3\times2\times0.24=-1.44$ in units of $e/A$. Berry phases followed along the path give $-1.470$, because the centres do not stay precisely on N. The change is
\begin{equation}
\Delta P=-1.470\times191\ \mathrm{\mu C/cm^2}
\simeq-281\ \mathrm{\mu C/cm^2}.
\end{equation}
It is negative because the effectively negative N ions move upward.

Now compare only the endpoints, with the final coordinates returned to the cell. One N core is displaced by $-c$, which adds $-5$ to the difference: $-1.470-5=-6.470$. Someone who trusts the double quantum may add even integers, and adding 6 gives $-0.470$, or $-90\ \mu$C/cm$^2$. The next lower value on that list is $-472$. The change found along the path, $-281$, is absent.

With the single quantum the candidates include
\begin{equation}
-472,\quad -281,\quad -90,\quad 101\ \mathrm{\mu C/cm^2},
\end{equation}
and the value found along the path is present. The endpoints alone do not select it; the insulating path actually followed does. Another path can reach the same crystal with a different charge. If both N atoms instead went down through the open channels, each would end one cell length lower, and the change would be $-1.470+6=4.530$ in units of $e/A$.

If each ion is instead labelled and followed across the cell boundary, the ionic ambiguity is gone. The candidates are then $-664$, $-281$, $101$ and so on, spaced by the double quantum. The belief is right for this restricted question. In undoped hafnia, returning an ion to the cell adds an even charge, so the double spacing survives even without labels.

\section{The model beside real films}

The cell dimensions are rough values for AlN and the orbital energies are round model parameters. The switching change is sensitive to the structure: raising $u$ from 0.38 to 0.382 reduces its size by about 5 $\mu$C/cm$^2$. The smallest gap during reversal is 5.0 eV, reached at the planar structure. At the wurtzite end states the model gap is 7.9 eV, larger than the roughly 6 eV of real AlN. Refining the wavevector mesh from $4\times4\times12$ to $6\times6\times18$ moves the switching change by 0.13 $\mu$C/cm$^2$. Adding hopping between like atoms moves it by about 0.3 $\mu$C/cm$^2$ and lowers the smallest gap to 2.8 eV. An assumed $s$--$p$ dipole length of 0.03 nm on each atom shifts one polar state by 0.46 $\mu$C/cm$^2$; the shift has the opposite sign in the reversed state, so the switching change moves by about 0.9.

Take a field of 5 MV/cm, a rough switching value for scandium-alloyed films; pure AlN generally needs more. A relative permittivity of 10, near that of pure AlN, then adds about 4 $\mu$C/cm$^2$ of dielectric polarization while the field is on; alloyed films have a larger permittivity and a larger term. Heating by 100 K, with a rough expansion coefficient of $5\times10^{-6}$ K$^{-1}$, lowers the single quantum by 0.19 $\mu$C/cm$^2$. With an assumed effective mass of 0.3 electron masses, the estimated interband tunnelling factor is $e^{-49}$ for the 5.0 eV gap. At fixed mass the exponent scales as the gap to the power $3/2$, so the factor is about $e^{-21}$ for 2.8 eV. The first makes band-to-band tunnelling across a 5.0 eV gap negligible at 5 MV/cm. It says nothing about leakage through defects and contacts, which matters in real films at such fields, and alloying with scandium narrows the gap. The exponent also varies inversely with the field, so at 10 MV/cm the factor for the 5.0 eV gap is only about $e^{-24}$. For that factor and for the second, the leaked charge also depends on the attempt rate and the pulse length, so the factor alone does not show that leakage is small. The gap stays open along the path in both cases, so the switching change is well defined. The parity rule itself concerns only the end states, which must be neutral, spin-paired and insulating.

Real films can also be less uniform than the model. They can be alloyed with scandium and can reverse by domains. If half the area reverses, the average change is half of 281, about 141 $\mu$C/cm$^2$. Remanent polarizations of such alloys are very roughly 100 $\mu$C/cm$^2$, against 141 for half the model's full reversal. These differences alter the measured charge. They leave the parity rule in place as long as the cell is neutral, paired and insulating. The numerical output below lists the remaining inputs and values.

\section*{Table of computed values}
\begin{verbatim}
Rough AlN a, c: 0.311, 0.498 nm
Internal parameter u: 0.38 (dimensionless)
Basal cell area: 0.08376 nm2
Al s,p levels: -8.0, -3.0 eV
N s,p levels: -24.0, -12.0 eV
Hoppings ss,sp,pp-sigma,pp-pi: -1.5, 3.0, 4.5, -1.2 eV
Hopping reference length, decay: 0.190, 0.060 nm
Core charges Al,N: 3, 5 e
Control core charges: 2, 6 e
Smallest branch factor, odd cores: 1 e
Smallest branch factor, even cores: 2 e
Single-charge quantum: 191.28 uC/cm2
Double-charge quantum: 382.55 uC/cm2
Al-image shift modulo 2e: 1.00000 e/cell area
Slab formal polarization: -2.26336 e/cell area
Slab minus Berry, modulo 2e: 0.000094 e/cell area
Slab change, Al image: 3.00000 e/cell area
Slab change, N image: -3.00000 e/cell area
Transported Al charge: 3.00000 e
Transported N charge: -3.00000 e
Electrons carried with Al: 0.00000 electrons
Electrons carried with N: 8.00000 electrons
Control cation, anion charge: 2.00000, -2.00000 e
Minimum transport gap: 4.088 eV
Guaranteed gap bound: 4.000 eV
Zincblende rotation, odd cores: [ 0  0 -5] lattice units of e
Zincblende rotation, even cores: [ 0  0 -6] lattice units of e
Switching change: -1.46954 e/cell area
Switching change: -281.09 uC/cm2
Change up to planar midpoint: -140.54 uC/cm2
Switching mesh shift: -0.1333 uC/cm2
Unlabelled endpoint candidates: [-472.36 -281.09  -89.81  101.46] uC/cm2
Labelled-ion candidates: [-663.64 -281.09  101.46] uC/cm2
Minimum switching gap: 4.963 eV
Like-atom hopping, switching shift: -0.33 uC/cm2
Gap with like-atom hopping: 2.795 eV
Assumed s-p dipole length: 0.030 nm
s-p dipole shift of one polar state: -0.46 uC/cm2
Rough switching field: 5.0 MV/cm
Rough relative permittivity: 10.0 (dimensionless)
Dielectric polarization: 3.98 uC/cm2
Rough linear expansion: 5.0e-06 1/K
Temperature rise: 100 K
Thermal change of single quantum: -0.191 uC/cm2
Rough tunnelling mass: 0.30 electron masses
Interband tunnelling exponent: 48.7 (dimensionless)
\end{verbatim}
